\section*{Electron-Hydrogen Scattering Lengths and the Low-Energy Failure of Erginsoy's Law}

\section*{The exercise}

A neutral shallow donor in a semiconductor resembles a hydrogen atom with a large Bohr radius $a$. Erginsoy's law gives the cross section with which it scatters a conduction electron of wave number $k$:
\begin{equation}
\sigma_E(k)=\frac{20\,a}{k}.
\label{eq:erg}
\end{equation}
For an electron on a hydrogen atom, take the scattering lengths $a_s=5.97$ (total spin 0) and $a_t=1.77$ (total spin 1), in Bohr radii.

\begin{enumerate}
\item[(a)] Find the cross section at zero energy for random spins.
\item[(b)] Show that (\ref{eq:erg}) must fail at small $k$, and find the wave number and energy that set the scale of the failure.
\item[(c)] Carry the result over to donors. Compare the mobility from (\ref{eq:erg}) with that from a constant cross section, at 2 K, for the donor parameters given in the solution.
\end{enumerate}

The atom is in its ground state and infinitely heavy, and the scattering is elastic. The algebra uses atomic units ($\hbar=m=e=1$, lengths in $a$) until part (c). A scattering length $A$ is defined by the zero-energy radial function $u=r\psi\propto r-A$ far from the atom.

\section*{Hints}

\begin{enumerate}
\item[(a)] Total spin is conserved. Write the scattering amplitude as an operator on the four spin states of the two electrons, and average its square.
\item[(b)] Ask what happens to $k\sigma$ as $k\to0$. The atom is polarisable, so check that the attraction $-\alpha/2r^4$ does not spoil the limit. The substitution $u=r\,w(1/r)$ solves the zero-energy equation in the tail.
\item[(c)] The scattering time is $\tau=1/(N\sigma v)$. Average it over a Maxwell distribution with the weight that the current requires.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The spin average}

The s-wave amplitude is $f=e^{i\delta}\sin\delta/k$. Outside the atom $u\propto\sin(kr+\delta)$, which must join on to $r-A$ as $k\to0$. Hence $\delta\to-Ak$ up to a multiple of $\pi$, which leaves $f$ unchanged, and $f\to-A$.

Antisymmetry ties the orbital symmetry to the total spin, so each total spin has one amplitude. With projectors $P_s$ and $P_t$ on singlet and triplet,
\begin{equation}
F=-(a_sP_s+a_tP_t).
\end{equation}
For an initial spin state $\chi$, summing over final spins and integrating over angles gives $4\pi\langle\chi|F^2|\chi\rangle$. Random spins give each of the four states the weight $1/4$. Since $P_sP_t=0$, the cross terms vanish, and the traces of $P_s$ and $P_t$ are 1 and 3:
\begin{equation}
\sigma(0)=\frac{4\pi}{4}\,\mathrm{Tr}\,F^2=\pi\left(a_s^2+3a_t^2\right).
\label{eq:s0}
\end{equation}
The numbers are
\begin{equation}
\sigma(0)=\pi(35.64+9.40)=141.5\ \text{Bohr radii}^2=39.6\ \text{\AA}^2 .
\end{equation}
The singlet supplies 31.35 \AA$^2$ and the triplet 8.27 \AA$^2$. One spin state in four thus provides 79\% of the cross section, because the length enters squared.

\subsection*{(b) Why the law must fail}

If $\sigma(0)$ is finite, $k\sigma(k)\to0$, whereas (\ref{eq:erg}) demands $k\sigma=20a$ at every $k$. It remains to show that the long polarisation tail leaves the limit finite.

\paragraph{The tail.} A field $\mathcal F$ along $z$ adds $\mathcal Fz$ to the atom's Hamiltonian. The first-order change of the ground state $\phi_0\propto e^{-r}$ is $\phi_1=-\mathcal F z(1+r/2)\phi_0$, because direct differentiation gives
\begin{equation}
(H_0-E_0)\,z\left(1+\tfrac r2\right)\phi_0
=-\tfrac12\left[\frac{2z}{r}-\frac{2z(1+r)}{r}\right]\phi_0=z\phi_0 .
\end{equation}
The energy shift $\langle\phi_0|\mathcal Fz|\phi_1\rangle=-\alpha\mathcal F^2/2$ then yields
\begin{equation}
\alpha=2\left\langle z^2\left(1+\tfrac r2\right)\right\rangle
=2\left(1+\tfrac54\right)=\tfrac92 ,
\end{equation}
with $\langle z^2\rangle=\langle r^2\rangle/3=1$ and $\langle z^2r\rangle=\langle r^3\rangle/3=5/2$. A slow electron at distance $r$ makes a field $1/r^2$, hence $V=-\alpha/2r^4$.

At zero energy the tail equation is $u''=2Vu=-\alpha u/r^4$. Put $u=r\,w(s)$ with $s=1/r$. Then $u'=w-w_s/r$, and in $u''$ the two terms in $w_s/r^2$ cancel, leaving $u''=w_{ss}/r^3$. So $w_{ss}=-\alpha w$, and
\begin{equation}
u=C\,r\cos\frac{\sqrt\alpha}{r}+D\,r\sin\frac{\sqrt\alpha}{r}
\;\longrightarrow\; C\,r+D\sqrt\alpha .
\end{equation}
The scattering length is $A=-D\sqrt\alpha/C$, finite unless $C=0$, which would be a state exactly at threshold. The given lengths exclude that.

\paragraph{The limit $k\to0$.} Define a running phase by $u'/u=k\cot(kr+\delta(r))$. Differentiating the left side and using $u''=(2V-k^2)u$ gives $2V-k^2/\sin^2(kr+\delta)$. The right side gives $-k(k+\delta')/\sin^2(kr+\delta)$. Therefore
\begin{equation}
\delta'=-\frac{2V}{k}\sin^2(kr+\delta)=\frac{\alpha}{kr^4}\sin^2(kr+\delta).
\end{equation}
While $|\delta|\le ck$ (modulo $\pi$), the part of the tail beyond $R$ changes $\delta/k$ by at most
\begin{equation}
\alpha\int_R^\infty\frac{(r+c)^2}{r^4}\,dr ,
\end{equation}
which falls as $1/R$ and does not depend on $k$. Inside $R$ the solution goes over into the zero-energy one. Taking $k\to0$ and then $R\to\infty$ gives $\delta/k\to-A$, as used in (a).

For $l\ge1$ the weak tail gives phases of order $k^2$. For the p-wave, first-order perturbation theory with the spherical Bessel function $j_1$ gives
\begin{equation}
\delta_1=-2k\int_0^\infty V j_1^2(kr)\,r^2dr
=\alpha k^2\int_0^\infty\frac{j_1^2(x)}{x^2}\,dx=\frac{\pi\alpha k^2}{15}.
\label{eq:p}
\end{equation}
The short-range part of the potential adds order $k^{2l+1}$. The cross sections of these waves, of order $\delta_l^2/k^2$, vanish with $k$, so (\ref{eq:s0}) is the whole zero-energy result.

\paragraph{The scale.} Setting $20a/k$ equal to $\sigma(0)$ defines
\begin{equation}
k_c a=\frac{20a^2}{\sigma(0)}=\frac{20}{141.5}=0.141,\qquad
\frac{\sigma_E(k)}{\sigma(0)}=\frac{k_c}{k}.
\end{equation}
The energy is $E_c=(k_ca)^2\,\mathrm{Ry}$, with Ry the Rydberg energy. For hydrogen this is 0.272 eV. Well below it the law is too large by a factor that grows without limit.

\paragraph{Between the limits.} The number $k_c$ sets a scale; the true crossing depends on $\sigma(k)$. To estimate it, the s-wave equation was solved with
\begin{equation}
V(r)=-\left(1+\frac1r\right)e^{-2r}-\frac{\alpha}{2r^4}\left[1-e^{-(r/r_c)^6}\right].
\end{equation}
The first term is the potential of the undisturbed atom. The cut-off $r_c$ was tuned to reproduce each length: 0.98 \AA\ for the singlet and 0.64 \AA\ for the triplet. This local model imitates exchange through the tuning. Its triplet well holds a bound state that merely supplies the node required by the Pauli principle. The spin-averaged s-wave results are:
\begin{center}
\begin{tabular}{cccc}
$ka$ & model $\sigma/a^2$ & $\sigma_E/a^2$ & $\sigma_E/\sigma$\\
0.01 & 144 & 2000 & 13.9\\
0.05 & 144 & 400 & 2.77\\
0.10 & 131 & 200 & 1.53\\
0.141 & 116 & 141.5 & 1.22\\
0.20 & 95 & 100 & 1.05\\
0.30 & 69 & 67 & 0.96\\
0.50 & 39 & 40 & 1.02
\end{tabular}
\end{center}
From $ka=0.2$ to $0.5$ the law stays within 5\% of the model. At $k_c$ it is still 22\% too high, since the model cross section has already fallen below $\sigma(0)$. In the model the first crossing lies between $ka=0.2$ and $0.3$. The model is good only to several per cent: variational electron--hydrogen phase shifts give an s-wave cross section 3 to 6\% larger for $ka$ from 0.1 to 0.3, which moves the crossing to about 0.2. The agreement also holds for s-waves only. With the p-wave phase (\ref{eq:p}) in the transport cross section of part (c), the law lies about 20\% below the model from $ka=0.3$ to $0.5$, and the crossing moves to about 0.18. The model first rises about 3\% above $\sigma(0)$, because the polarisation tail adds a positive term linear in $k$ at small $k$. The inverse-wave-number form thus works here as a fit to the s-wave cross section over a limited range and has no validity as a threshold law.

\subsection*{(c) Mobility of electrons among neutral donors}

Ordinary units return here: $m$ is the effective mass, $N$ the density of neutral donors and $T$ the temperature. S-wave scattering is isotropic, so each collision removes the forward momentum on average and $1/\tau=N\sigma v$.

\paragraph{The thermal average.} In a weak field the linearised Boltzmann equation gives, for few carriers,
\begin{equation}
\mu=\frac{e}{3k_BT}\langle v^2\tau\rangle_M
=\frac{2e}{3m}\,\frac{\int_0^\infty x^{3/2}e^{-x}\tau\,dx}{\int_0^\infty x^{1/2}e^{-x}dx},
\qquad x=\frac{mv^2}{2k_BT}.
\end{equation}
The factor $1/3$ comes from $v_z^2$, and $M$ denotes the Maxwell average with density of states $\propto\sqrt x$. Since $\Gamma(5/2)=\frac32\Gamma(3/2)$,
\begin{equation}
\mu=\frac em\,\frac{1}{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}\tau\,dx .
\end{equation}

With Erginsoy's law and $v=\hbar k/m$, the wave number cancels: $1/\tau=20a\hbar N/m$. Hence
\begin{equation}
\mu_E=\frac{e}{20\,a\hbar N},
\end{equation}
independent of temperature. With constant $\sigma(0)$, $\tau=\sqrt{m/(2k_BTx)}/(N\sigma(0))$. The integral becomes $\int_0^\infty xe^{-x}dx=1$, and $\Gamma(5/2)=3\sqrt\pi/4$, so
\begin{equation}
\mu_0=\frac{e}{N\sigma(0)}\,\frac{4}{3\sqrt{2\pi mk_BT}} .
\end{equation}
Using $20a/\sigma(0)=k_c$ and $E_c=\hbar^2k_c^2/2m$, the squared ratio is
\begin{equation}
\left(\frac{\mu_0}{\mu_E}\right)^2=\hbar^2k_c^2\,\frac{8}{9\pi mk_BT}
=\frac{16E_c}{9\pi k_BT}=\frac{T^*}{T}.
\label{eq:tstar}
\end{equation}
On cooling the mobility rises as $T^{-1/2}$ where Erginsoy's law predicts a constant. This lasts only while $k$ times the mean free path is well above 1; for the numbers below that product reaches 1 near 0.02 K.

\paragraph{Numbers.} Take $m=0.26\,m_e$, dielectric constant 11.7 and $N=5\times10^{15}$ cm$^{-3}$, rough values in the regime of shallow donors in silicon. Scaling hydrogen gives $a=23.8$ \AA\ and a Rydberg of 0.0258 eV. Then
\begin{equation}
\sigma(0)=141.5\times(23.81\ \text{\AA})^2=8.02\times10^4\ \text{\AA}^2,
\end{equation}
$E_c=0.00052$ eV and $T^*=3.4$ K. Erginsoy's law gives $\mu_E=6.4\times10^4$ cm$^2$/Vs. At 2 K the constant cross section gives $\mu_0=8.3\times10^4$ cm$^2$/Vs, larger by $\sqrt{3.39/2}=1.30$.

The tuned model, averaged over the same Maxwell distribution, gives $12.2$, $9.4$, $7.6$ and $6.5$ in units of $10^4$ cm$^2$/Vs at 1, 2, 4 and 10 K. With s-waves alone, as here, it stays above $\mu_E$ at all four temperatures and comes within 3\% of it at 10 K. Including the p-wave phase (\ref{eq:p}) through the transport cross section given below puts the mobility about 11\% below $\mu_E$ at 10 K, with the crossing near 6 K in this model. The tail formula is rough at these wave numbers: the p-wave phases of the model potential itself give 14\% and about 5 K. The constant cross section falls much further, to $3.7\times10^4$ cm$^2$/Vs at 10 K, because it misses the decrease of $\sigma(k)$. Equation (\ref{eq:tstar}) is therefore a low-temperature statement, and $T^*$ is not the temperature above which the mobility drops below Erginsoy's value.

\paragraph{Corrections within the scaled-hydrogen picture.} At 2 K an electron with energy $\frac32k_BT$ has $ka=0.10$. With a p-wave the amplitude is $[e^{i\delta_0}\sin\delta_0+3\cos\theta\,e^{i\delta_1}\sin\delta_1]/k$. Weighting its square by $1-\cos\theta$ and integrating gives
\begin{equation}
\sigma_{tr}=\frac{4\pi}{k^2}\left[\sin^2(\delta_0-\delta_1)+2\sin^2\delta_1\right].
\end{equation}
With (\ref{eq:p}) this raises the spin-averaged transport cross section by 5\% at that $k$. The mean free path at $\sigma(0)$ is 2490 \AA, and its product with $k$ is about 10, so treating the donors as independent scatterers is reasonable but not precise; the electron wavelength, 1500 \AA, already exceeds the mean donor spacing of 585 \AA.

Charged centres matter as well. For classical Coulomb scattering at impact parameter $p$, $\tan(\theta/2)=b/p$ with $b=e^2/(4\pi\varepsilon mv^2)$, where $\varepsilon$ is the permittivity of the crystal. Cutting off at half the mean spacing, $p=d$,
\begin{equation}
\sigma_{ion}=\int_0^d\frac{2b^2}{b^2+p^2}\,2\pi p\,dp
=2\pi b^2\ln\left(1+\frac{d^2}{b^2}\right).
\end{equation}
A density of $5\times10^{11}$ cm$^{-3}$, one charged centre per ten thousand neutral donors, lowers $\mu_0$ at 2 K by 9\%. That is a very clean sample; more compensation weakens the case for neutral scattering as the main limit.

\paragraph{Beside real silicon.} The Rydberg here is 150 times $k_BT$ at 2 K, so heat frees practically no electrons and the mobile carriers must be supplied in another way, for instance by light. Real donors are bound by roughly 0.045 eV, more than the scaled value. If the radius follows the binding energy as $a^2\propto1/E$ and the cross section follows $a^2$, $\sigma(0)$ falls to 0.57 of its value and $\mu_0$ rises by a factor 1.7. The mass is anisotropic, roughly 0.92 and 0.19 $m_e$. Replacing 0.26 by the density-of-states mass 0.32 $m_e$, at fixed temperature and dielectric constant, raises $\mu_0$ by a factor 1.4, since $\mu_0\propto m^{3/2}$ when $a\propto1/m$. The same two changes raise $\mu_E$ by factors of 1.3 and 1.2. Either change alone moves $\mu_0$, and the two together move $\mu_E$, by more than the 30\% gap between them. A single measured mobility at 2 K would therefore not decide between the laws; the trend on cooling is a better discriminator, provided that charged centres are no more common than in the very clean sample above and lattice vibrations contribute little, since both also make the mobility depend on temperature. Lattice vibrations are left out and not sized. Capture of a second electron by a donor is also left out, and it is a serious limit: the binding of H$^-$, about 0.055 Ry, scales to roughly 17 K, far above $k_BT$ at 2 K, so capture can remove carriers and create charged centres.

\section*{Variation 1: a ceiling at larger wave number}

\emph{Up to what wave number could s-waves alone produce Erginsoy's law?}

In each spin state the s-wave cross section is $4\pi\sin^2\delta/k^2\le4\pi/k^2$, and the spin average obeys the same bound. The law exceeds it when
\begin{equation}
\frac{20a}{k}>\frac{4\pi}{k^2}
\quad\Longleftrightarrow\quad ka>\frac{\pi}{5}=0.628 ,
\end{equation}
which is 5.4 eV for hydrogen. Above this point the law needs higher partial waves. They may supply the difference, so the bound limits the s-wave reading of the law and does not by itself refute the law. The failure at small $k$ has no such escape, because there the higher waves vanish.

\section*{Variation 2: six equivalent valleys}

\emph{Silicon has six conduction valleys. What replaces (\ref{eq:s0}) if the donor level is the same in all six and collisions see no difference between them?}

Each electron now has $g=2\times6=12$ internal states, and a pair has $g^2=144$. The exchange operator leaves only the $g$ states with equal labels in place, so its trace is $g$. There are then $g(g+1)/2=78$ symmetric and $g(g-1)/2=66$ antisymmetric pair states. The antisymmetric ones go with a symmetric orbital function, as the hydrogen singlet does, and take the length $a_s$:
\begin{equation}
\sigma(0)=\frac{4\pi}{144}\left(66\,a_s^2+78\,a_t^2\right)=4\pi\times18.03=227\ a^2 .
\end{equation}
For $g=2$ the counts are 1 and 3, and (\ref{eq:s0}) returns. The cross section is 1.60 times larger, because the strongly scattering orbital symmetry now has weight 0.46 in place of 0.25. Accordingly $k_ca$ drops to $0.141/1.60=0.088$, and $T^*$, which goes as $k_c^2$, to $3.39/1.60^2=1.3$ K.

In real silicon the donor ground level is split by much more than $k_BT$ at 2 K, so the bound electron occupies one fixed combination of valleys. Fixing that state would not by itself change the weight $66/144$. The count fails because an exchange that leaves the donor in another combination costs the splitting energy and is closed to a slow electron. The factor 1.60 gauges how much the valleys can matter; it is not a correction to be applied. The argument of part (b) is unaffected: any finite $\sigma(0)$ contradicts $20a/k$ at small enough $k$. Most of the computed values behind both variations and the main solution are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
singlet, triplet lengths: 5.97, 1.77 Bohr radii
singlet length: 3.159 angstrom
triplet length: 0.937 angstrom
singlet part of sigma(0): 31.35 angstrom^2
triplet part of sigma(0): 8.27 angstrom^2
sigma(0): 141.50 Bohr radii^2
sigma(0): 39.62 angstrom^2
k_c a: 0.1413 (dimensionless)
E_c for hydrogen: 0.2718 eV
s-wave limit k a = pi/5: 0.6283 (dimensionless)
energy at s-wave limit, hydrogen: 5.371 eV
polarisability: 4.500 Bohr radii^3
model cut-offs: 0.9825, 0.6421 angstrom
k a | model sigma/a^2 | Erginsoy sigma/a^2 | Erginsoy/model
0.0100 | 144.04 | 2000.00 | 13.885
0.0500 | 144.26 | 400.00 | 2.773
0.1000 | 131.03 | 200.00 | 1.526
0.1413 | 115.95 | 141.50 | 1.220
0.2000 | 95.43 | 100.00 | 1.048
0.3000 | 69.12 | 66.67 | 0.964
0.4000 | 51.65 | 50.00 | 0.968
0.5000 | 39.42 | 40.00 | 1.015
ratio range for k a 0.2-0.5: 0.959 to 1.048
donor inputs: mass 0.26 m_e, dielectric constant 11.7
neutral donors: 5.0e+15 cm^-3
ionised centres: 5.0e+11 cm^-3
temperature of use: 2.0 K
donor Bohr radius: 23.81 angstrom
donor Rydberg: 0.02584 eV
donor sigma(0): 8.0236e+04 angstrom^2
donor E_c: 0.000516 eV
equal-mobility temperature, constant sigma: 3.390 K
Erginsoy mobility: 6.3800e+04 cm2/Vs
T (K) | constant-sigma mobility | model mobility (cm2/Vs)
1 | 1.1747e+05 | 1.2174e+05
2 | 8.3067e+04 | 9.3593e+04
4 | 5.8737e+04 | 7.6416e+04
10 | 3.7149e+04 | 6.5484e+04
thermal k a at 2 K (E = 3kT/2): 0.1000 (dimensionless)
mobility ratio at 2 K, model/constant: 1.127
transport sigma ratio, with/without p-wave: 1.050
mobility ratio, with/without ionised centres: 0.910
rough masses, long. and transv.: 0.92, 0.19 m_e
conductivity, density-of-states mass: 0.258, 0.321 m_e
mobility ratio, density-of-states mass/0.26: 1.375
sigma ratio, six unsplit valleys/one: 1.601
rough real donor binding: 0.045 eV
sigma ratio, radius from real binding: 0.574
mean free path at sigma(0): 2492.6 angstrom
k times mean free path at 2 K: 10.47
donor Rydberg / kT at 2 K: 149.9
\end{verbatim}
